# How Large Are the Wavevectors That Carry Heat Across 10 nm?: verification in Python

```python
"""
Result under test: across a vacuum gap d the wavevectors that carry near-field
heat are of order 1/d, and (1/d)/k0 = wavelength/(2 pi d), about 160 for
d = 10 nm and wavelength = 10 um, if the surfaces absorb evanescent p waves.
Symbols: k in-plane wavevector, k0 = omega/c, kappa = sqrt(k^2 - k0^2),
r reflection coefficient, eps relative permittivity, tau tunnelling probability,
h heat-transfer coefficient. SI units inside; printed wavevectors in 1/um.
GaN parameters are rough typical values, not fitted data.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

c, hbar, kB = const.c, const.hbar, const.k
gap = 10e-9
wavelength = 10e-6
temperature = 300.0
per_um = 1e-6                      # converts 1/m to 1/um
per_cm = 2 * np.pi * c * 100       # converts 1/cm to rad/s


def trapezoid_weights(x):
    w = np.zeros_like(x)
    step = np.diff(x)
    w[:-1] += step / 2
    w[1:] += step / 2
    return w


# ---------- the estimate and the weak-tunnelling distribution ----------
k0 = 2 * np.pi / wavelength
k_gap = 1 / gap
ratio = k_gap / k0
x0 = k0 * gap
norm = quad(lambda u: u * np.exp(-2 * u), 0, 40, epsabs=1e-13)[0]
first = quad(lambda u: np.sqrt(u * u + x0 * x0) * u * np.exp(-2 * u),
             0, 40, points=[x0, 1.0], epsabs=1e-13, limit=200)[0]
mean_weak = first / norm           # mean k times d, retardation included
assert abs(mean_weak - 1 - x0**2) < 2 * x0**3
peak_weak = minimize_scalar(
    lambda u: -u * np.exp(-2 * np.sqrt(u * u - x0 * x0)),
    bounds=(0.05, 3), method="bounded", options={"xatol": 1e-9}).x
assert abs(peak_weak - 0.5) < 1e-3


def fraction_below(u):
    return 1 - (1 + 2 * u) * np.exp(-2 * u)


low_weak = brentq(lambda u: fraction_below(u) - 0.05, 1e-6, 20)
high_weak = brentq(lambda u: fraction_below(u) - 0.95, 1e-6, 20)
inside = quad(lambda u: u * np.exp(-2 * u), low_weak, high_weak)[0] / norm
assert abs(inside - 0.90) < 1e-8


# ---------- tunnelling probability, checked by matching fields ----------
def tunnelling(r, decay):
    return 4 * r.imag**2 * decay / np.abs(1 - r * r * decay)**2


def matched_transmission(eps_real, k, k_free, width, polarisation):
    q = np.sqrt(eps_real * k_free**2 - k**2)
    kap = np.sqrt(k**2 - k_free**2)
    slope = 1j * q / (eps_real if polarisation == "p" else 1.0)
    e_minus, e_plus = np.exp(-kap * width), np.exp(kap * width)
    # unknowns: reflected, decaying, growing, transmitted amplitudes
    matrix = np.array([[1, -1, -1, 0],
                       [-slope, kap, -kap, 0],
                       [0, e_minus, e_plus, -1],
                       [0, -kap * e_minus, kap * e_plus, -slope]])
    amplitudes = np.linalg.solve(matrix, np.array([-1, -slope, 0, 0]))
    return abs(amplitudes[3])**2


def reflections(kap, k_free, eps):
    kz_gap = 1j * kap
    kz_body = np.sqrt(eps * k_free**2 - (kap**2 + k_free**2) + 0j)
    r_p = (eps * kz_gap - kz_body) / (eps * kz_gap + kz_body)
    r_s = (kz_gap - kz_body) / (kz_gap + kz_body)
    return r_p, r_s


for factor in (1.2, 1.6, 2.1):
    kap = k0 * np.sqrt(factor**2 - 1)
    for r, pol in zip(reflections(kap, k0, 5.3), "ps"):
        direct = matched_transmission(5.3, factor * k0, k0, 1e-6, pol)
        assert abs(tunnelling(r, np.exp(-2 * kap * 1e-6)) - direct) < 1e-10


# ---------- GaN-like permittivity and heat weights ----------
eps_inf, to_cm, lo_cm, damping_cm = 5.3, 560.0, 740.0, 6.0


def permittivity(wn, to=to_cm, lo=lo_cm, damping=damping_cm):
    return eps_inf * (lo**2 - wn**2 - 1j * damping * wn) / (
        to**2 - wn**2 - 1j * damping * wn)


wn = np.concatenate([np.arange(1, 450, 1.0), np.arange(450, 850, 0.5),
                     np.arange(850, 4001, 5.0)])
omega = wn * per_cm
x = hbar * omega / (kB * temperature)
heat_weight = (kB * x**2 * np.exp(-x) / (1 - np.exp(-x))**2
               / (4 * np.pi**2) * trapezoid_weights(omega))
h_black = 4 * const.sigma * temperature**3
assert abs(np.sum(heat_weight * (omega / c)**2) / h_black - 1) < 2e-3

log_u = np.linspace(np.log(1e-5), np.log(40), 1500)
u_grid = np.exp(log_u)             # kappa times gap
u_weight = u_grid**2 * trapezoid_weights(log_u)


def evanescent_heat(width, frequencies, eps, weights):
    """Full retarded sums: h_p, h_s, mean k, mean k/k0, heat per kappa node."""
    kap = u_grid / width
    decay = np.exp(-2 * u_grid)
    h_p = h_s = k_sum = ratio_sum = 0.0
    profile = np.zeros_like(kap)
    for w, e, weight in zip(frequencies, eps, weights):
        k_free = w / c
        r_p, r_s = reflections(kap, k_free, e)
        part_p = weight * u_weight / width**2 * tunnelling(r_p, decay)
        part_s = weight * u_weight / width**2 * tunnelling(r_s, decay)
        both = part_p + part_s
        k = np.sqrt(kap**2 + k_free**2)
        h_p += part_p.sum()
        h_s += part_s.sum()
        k_sum += np.sum(k * both)
        ratio_sum += np.sum(k * both) / k_free
        profile += both
    total = h_p + h_s
    return h_p, h_s, k_sum / total, ratio_sum / total, profile


# ---------- large-k limit: quadrature against polylogarithms ----------
def static_sums(eps):
    """Integrals of k tau and k^2 tau for gap = 1, large-k reflection."""
    r = ((eps - 1) / (eps + 1))[:, None]
    tau = tunnelling(r, np.exp(-2 * u_grid)[None, :])
    return tau @ u_weight, tau @ (u_weight * u_grid)


def polylog_sums(eps):
    r = complex((eps - 1) / (eps + 1))
    z = mp.mpc(r * r)
    front = r.imag**2 / z.imag
    return (float(front * mp.im(mp.polylog(2, z))),
            float(front * mp.im(mp.polylog(3, z))))


surface_cm = brentq(lambda v: permittivity(v).real + 1, 650, 738)
for v in (300.0, 600.0, 680.0, surface_cm, 730.0, 1000.0):
    e = permittivity(v)
    s0, s1 = static_sums(np.array([e]))
    p0, p1 = polylog_sums(e)
    assert abs(s0[0] / p0 - 1) < 1e-4 and abs(s1[0] / p1 - 1) < 1e-4
weak0, weak1 = static_sums(np.array([1.02 + 0.02j]))
assert abs(weak1[0] / weak0[0] - 1) < 1e-3
res0, res1 = polylog_sums(permittivity(surface_cm))
mean_resonance = res1 / res0
r_resonance = (permittivity(surface_cm) - 1) / (permittivity(surface_cm) + 1)
surface_wavelength = 0.01 / surface_cm
k0_surface = 2 * np.pi / surface_wavelength


def static_heat(eps):
    s0, s1 = static_sums(eps)
    h = np.sum(heat_weight * s0) / gap**2
    return h, np.sum(heat_weight * s1) / np.sum(heat_weight * s0)


# ---------- heat between two GaN surfaces ----------
eps_gan = permittivity(wn)
h_p, h_s, mean_k, mean_ratio, profile = evanescent_heat(
    gap, omega, eps_gan, heat_weight)
h_total = h_p + h_s
cumulative = np.cumsum(profile) / profile.sum()
low_gan = np.interp(0.05, cumulative, u_grid)
high_gan = np.interp(0.95, cumulative, u_grid)
assert 0.5 < mean_k * gap < 5
h_p2, h_s2, mean_k2, _, _ = evanescent_heat(
    2 * gap, omega, eps_gan, heat_weight)
gap_factor_h = h_total / (h_p2 + h_s2)
gap_factor_k = mean_k / mean_k2
assert abs(gap_factor_h / 4 - 1) < 0.03
assert abs(gap_factor_k / 2 - 1) < 0.03
h_static, mean_static = static_heat(eps_gan)
assert abs(h_static / h_p - 1) < 0.02

# a lossless dielectric cannot use wavevectors of order 1/d
lossless = evanescent_heat(gap, [2 * np.pi * c / wavelength],
                           [5.3 + 1e-9j], [1.0])
assert 1 < lossless[3] < np.sqrt(5.3)

# ---------- size of neglected effects ----------
eps_axis = permittivity(wn, to=530.0, lo=735.0)
h_aniso, mean_aniso = static_heat(np.sqrt(eps_gan) * np.sqrt(eps_axis))
h_damped, mean_damped = static_heat(permittivity(wn, damping=2 * damping_cm))
carriers, mass, mobility = 1e22, 0.2 * const.m_e, 0.1
collision = const.e / (mass * mobility)
drude = carriers * const.e**2 / (const.epsilon_0 * mass) / (
    omega**2 + 1j * collision * omega)
h_carrier, mean_carrier = static_heat(eps_gan - drude)
eps_static = permittivity(0.0).real
debye = np.sqrt(eps_static * const.epsilon_0 * kB * temperature
                / (carriers * const.e**2))
lattice = 0.5e-9
h_narrow = evanescent_heat(gap - 1e-9, omega, eps_gan, heat_weight)
wien = const.physical_constants[
    "Wien wavelength displacement law constant"][0] / temperature


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("gap d", gap * 1e9, "nm")
show("reference wavelength", wavelength * 1e6, "um")
show("temperature", temperature, "K")
show("Wien wavelength at this temperature", wien * 1e6, "um")
show("free-space k0", k0 * per_um, "1/um")
show("gap wavevector 1/d", k_gap * per_um, "1/um")
show("ratio (1/d)/k0", ratio)
show("ratio squared (k-plane areas)", ratio**2)
show("tunnelling factor exp(-2 kappa d) at k = 1/d",
     np.exp(-2 * np.sqrt(1 - x0**2)))
show("weak tunnelling: peak k d", peak_weak)
show("weak tunnelling: mean k d", mean_weak, digits=7)
show("weak tunnelling: retardation term (k0 d)^2", x0**2, digits=3)
show("weak tunnelling: 5% point of k d", low_weak, digits=3)
show("weak tunnelling: 95% point of k d", high_weak, digits=3)
show("weak tunnelling: 5% point of k/k0", low_weak * ratio, digits=3)
show("weak tunnelling: 95% point of k/k0", high_weak * ratio, digits=3)
show("lossless dielectric, index", np.sqrt(5.3), digits=3)
show("lossless dielectric, mean evanescent k/k0", lossless[3], digits=3)
show("GaN high-frequency permittivity (rough)", eps_inf)
show("GaN TO wavenumber (rough)", to_cm, "1/cm")
show("GaN LO wavenumber (rough)", lo_cm, "1/cm")
show("GaN damping (rough)", damping_cm, "1/cm")
show("GaN surface-mode wavenumber", surface_cm, "1/cm")
show("GaN surface-mode wavelength", surface_wavelength * 1e6, "um")
show("k0 at surface mode", k0_surface * per_um, "1/um")
show("(1/d)/k0 at surface mode", k_gap / k0_surface, digits=3)
show("|r| at surface mode", abs(r_resonance), digits=3)
show("mean k d at surface mode", mean_resonance, digits=3)
show("GaN heat-weighted mean k", mean_k * per_um, "1/um", 3)
show("GaN heat-weighted mean k d", mean_k * gap, digits=3)
show("GaN heat-weighted mean k/k0", mean_ratio, digits=3)
show("GaN 5% point of kappa d", low_gan, digits=3)
show("GaN 95% point of kappa d", high_gan, digits=3)
show("GaN evanescent h", h_total, "W/(m2 K)", 3)
show("blackbody h", h_black, "W/(m2 K)", 3)
show("GaN h / blackbody h", h_total / h_black, digits=3)
show("h(10 nm)/h(20 nm)", gap_factor_h)
show("mean k(10 nm)/mean k(20 nm)", gap_factor_k)
show("large-k limit: change of p-wave h", 100 * (h_static / h_p - 1), "%", 2)
show("s-polarised share of h", 100 * h_s / h_total, "%", 2)
show("propagating waves, upper bound / h", 100 * h_black / h_total, "%", 2)
show("axial TO wavenumber (rough)", 530.0, "1/cm")
show("axial LO wavenumber (rough)", 735.0, "1/cm")
show("anisotropy: change of h", 100 * (h_aniso / h_static - 1), "%", 2)
show("anisotropy: mean k d", mean_aniso, digits=3)
show("doubled damping: change of h", 100 * (h_damped / h_static - 1), "%", 2)
show("doubled damping: mean k d", mean_damped, digits=3)
show("free-carrier density (rough)", carriers * 1e-6, "1/cm3")
show("carrier mass / electron mass (rough)", mass / const.m_e)
show("carrier mobility (rough)", mobility * 1e4, "cm2/Vs")
show("carriers, local Drude: change of h",
     100 * (h_carrier / h_static - 1), "%", 2)
show("carriers, local Drude: mean k d", mean_carrier, digits=3)
show("carrier Debye length", debye * 1e9, "nm", 3)
show("lattice period (rough)", lattice * 1e9, "nm")
show("mean k / zone-edge wavevector", mean_k * lattice / np.pi, digits=2)
show("gap 1 nm smaller: change of h",
     100 * ((h_narrow[0] + h_narrow[1]) / h_total - 1), "%", 3)
show("gap 1 nm smaller: change of mean k",
     100 * (h_narrow[2] / mean_k - 1), "%", 3)
print("all good")
```

Printed output:

```
gap d: 10 nm
reference wavelength: 10 um
temperature: 300 K
Wien wavelength at this temperature: 9.659 um
free-space k0: 0.6283 1/um
gap wavevector 1/d: 100 1/um
ratio (1/d)/k0: 159.2
ratio squared (k-plane areas): 2.533e+04
tunnelling factor exp(-2 kappa d) at k = 1/d: 0.1353
weak tunnelling: peak k d: 0.5
weak tunnelling: mean k d: 1.000039
weak tunnelling: retardation term (k0 d)^2: 3.95e-05
weak tunnelling: 5% point of k d: 0.178
weak tunnelling: 95% point of k d: 2.37
weak tunnelling: 5% point of k/k0: 28.3
weak tunnelling: 95% point of k/k0: 378
lossless dielectric, index: 2.3
lossless dielectric, mean evanescent k/k0: 1.74
GaN high-frequency permittivity (rough): 5.3
GaN TO wavenumber (rough): 560 1/cm
GaN LO wavenumber (rough): 740 1/cm
GaN damping (rough): 6 1/cm
GaN surface-mode wavenumber: 714.4 1/cm
GaN surface-mode wavelength: 14 um
k0 at surface mode: 0.4489 1/um
(1/d)/k0 at surface mode: 223
|r| at surface mode: 14.6
mean k d at surface mode: 2.98
GaN heat-weighted mean k: 214 1/um
GaN heat-weighted mean k d: 2.14
GaN heat-weighted mean k/k0: 478
GaN 5% point of kappa d: 0.609
GaN 95% point of kappa d: 3.83
GaN evanescent h: 2.05e+04 W/(m2 K)
blackbody h: 6.12 W/(m2 K)
GaN h / blackbody h: 3.34e+03
h(10 nm)/h(20 nm): 3.981
mean k(10 nm)/mean k(20 nm): 2.009
large-k limit: change of p-wave h: -0.073 %
s-polarised share of h: 0.099 %
propagating waves, upper bound / h: 0.03 %
axial TO wavenumber (rough): 530 1/cm
axial LO wavenumber (rough): 735 1/cm
anisotropy: change of h: 4.9 %
anisotropy: mean k d: 2.17
doubled damping: change of h: 20 %
doubled damping: mean k d: 1.77
free-carrier density (rough): 1e+16 1/cm3
carrier mass / electron mass (rough): 0.2
carrier mobility (rough): 1000 cm2/Vs
carriers, local Drude: change of h: 1.8 %
carriers, local Drude: mean k d: 2.12
carrier Debye length: 36.4 nm
lattice period (rough): 0.5 nm
mean k / zone-edge wavevector: 0.034
gap 1 nm smaller: change of h: 23.4 %
gap 1 nm smaller: change of mean k: 11.1 %
all good
```
